# Fano's Stokes Matrix for Compton Scattering and the Mixing of Polarization: a program that tests the result

```python
"""Stokes matrix for Compton scattering on unpolarized electrons at rest.

Result under test: dS'/dOmega = (r0^2/2) (w'/w)^2 F S, with
  F = [[1+c^2+d, s^2, 0, 0], [s^2, 1+c^2, 0, 0], [0, 0, 2c, 0], [0, 0, 0, (2+d)c]],
  c = cos(theta), s = sin(theta), d = w/w' + w'/w - 2,
  w, w' = photon energy before and after, r0 = classical electron radius.
S = (I, Q, U, V): Q = perpendicular minus parallel to the scattering plane,
U = diagonal linear, V = circular (positive helicity).  Photon numbers are counted.
F is compared with the full Feynman amplitude built from Dirac matrices.
For 0 < theta < pi every pure input must leave partially or fully mixed; a spinless
target with the same recoil must leave it pure.
Internal units: electron mass = hbar = speed of light = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

I2 = np.eye(2, dtype=complex)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)
GAMMA0 = np.kron(np.diag([1, -1]), I2)
GAMMA = [np.kron(np.array([[0, 1], [-1, 0]]), p) for p in PAULI]
# Stokes operators in the polarization order (parallel, perpendicular)
STOKES = np.array([I2, np.diag([-1, 1]), PAULI[0], PAULI[1]])
Y_AXIS = np.array([0.0, 1.0, 0.0])
REST = np.array([1.0, 0, 0, 0])


def dot4(a, b):
    return a[0] * b[0] - a[1:] @ b[1:]


def slash(a):
    return a[0] * GAMMA0 - sum(a[i + 1] * GAMMA[i] for i in range(3))


def sigma_dot(v):
    return np.einsum('i,ijk->jk', v, PAULI)


def final_total_energy(w_out, w, theta):
    """Energy of scattered photon plus recoiling electron at fixed momentum."""
    p2 = w**2 + w_out**2 - 2 * w * w_out * np.cos(theta)
    return w_out + np.sqrt(1 + p2)


def scattered_energy(w, theta):
    """Energy conservation solved numerically, not from the Compton formula."""
    return brentq(lambda x: final_total_energy(x, w, theta) - w - 1, 0, w,
                  xtol=1e-15, rtol=1e-14)


def kinematics(w, theta, shift_in=0.0, shift_out=0.0):
    """Four-momenta and polarization vectors; shifts change the gauge."""
    wp = scattered_energy(w, theta)
    n_in = np.array([0, 0, 1.0])
    n_out = np.array([np.sin(theta), 0, np.cos(theta)])
    k = w * np.r_[1, n_in]
    kp = wp * np.r_[1, n_out]
    e_in = [np.r_[0, np.cross(Y_AXIS, n_in)] + shift_in * k,
            np.r_[0, Y_AXIS] + shift_in * k]
    e_out = [np.r_[0, np.cross(Y_AXIS, n_out)] + shift_out * kp,
             np.r_[0, Y_AXIS] + shift_out * kp]
    return k, kp, REST + k - kp, e_in, e_out


def dirac_amplitude(w, theta, *shifts):
    """J[out pol, in pol, final spin, initial spin], both Feynman diagrams."""
    k, kp, pf, e_in, e_out = kinematics(w, theta, *shifts)
    one = np.eye(4)
    u = np.sqrt(2) * np.vstack([I2, 0 * I2])
    uf = np.sqrt(pf[0] + 1) * np.vstack([I2, sigma_dot(pf[1:]) / (pf[0] + 1)])
    ubar = uf.conj().T @ GAMMA0
    J = np.zeros((2, 2, 2, 2), dtype=complex)
    for o in range(2):
        for i in range(2):
            a, b = slash(e_in[i]), slash(e_out[o])
            direct = b @ (slash(REST + k) + one) @ a / (2 * dot4(REST, k))
            crossed = a @ (slash(REST - kp) + one) @ b / (-2 * dot4(REST, kp))
            J[o, i] = ubar @ (direct + crossed) @ u / 2
    return J


def scalar_amplitude(w, theta, *shifts):
    """Same process on a spinless charge: two pole diagrams and the contact term."""
    k, kp, pf, e_in, e_out = kinematics(w, theta, *shifts)
    J = np.zeros((2, 2, 1, 1), dtype=complex)
    for o in range(2):
        for i in range(2):
            a, b = e_in[i], e_out[o]
            direct = dot4(2 * REST + k, a) * dot4(2 * pf + kp, b) / (2 * dot4(REST, k))
            crossed = dot4(2 * REST - kp, b) * dot4(2 * pf - k, a) / (-2 * dot4(REST, kp))
            J[o, i] = (direct + crossed - 2 * dot4(a, b)) / 2
    return J


def stokes_matrix(J):
    """F from traces: average over initial spin, sum over final spin."""
    T = np.einsum('apo,oixy,bij,pjxy->ab', STOKES, J, STOKES, J.conj()) / J.shape[3]
    assert np.abs(T.imag).max() < 1e-10
    return T.real


def recoil_term(w, theta):
    r = 1 / (1 + w * (1 - np.cos(theta)))
    return r + 1 / r - 2


def fano_formula(w, theta):
    c, s, d = np.cos(theta), np.sin(theta), recoil_term(w, theta)
    return np.array([[1 + c*c + d, s*s, 0, 0], [s*s, 1 + c*c, 0, 0],
                     [0, 0, 2*c, 0], [0, 0, 0, (2 + d)*c]])


def degree(S):
    return np.linalg.norm(S[1:]) / S[0]


def spin_matrices_formula(w, theta):
    """Derived two-by-two spin matrices in the order (parallel, perpendicular)."""
    c, s = np.cos(theta), np.sin(theta)
    wp = w / (1 + w * (1 - c))
    D = 2 + w - wp
    p = np.array([-wp * s, 0, w - wp * c])
    common = ((w - wp) * (1 + c) * I2 + 1j * (w + wp) * s * PAULI[1]) / D
    pxy = np.cross(p, Y_AXIS)
    J = np.zeros((2, 2, 2, 2), dtype=complex)
    J[0, 0] = 2 * c * I2 - common
    J[1, 1] = 2 * I2 - common
    J[0, 1] = 1j * sigma_dot((1 - c) * p - s * pxy) / D
    J[1, 0] = 1j * sigma_dot((1 - c) * p + s * pxy) / D
    return np.sqrt(D / 8) * J


# Pure states spread over the whole Poincare sphere
polar, azim = np.meshgrid(np.linspace(0, np.pi, 25), np.linspace(0, 2*np.pi, 33))
sphere = np.array([np.ones(polar.size), np.cos(polar).ravel(),
                   (np.sin(polar) * np.cos(azim)).ravel(),
                   (np.sin(polar) * np.sin(azim)).ravel()])

# Eigenvectors of the electron spin component normal to the scattering plane
spin_y = np.array([[1, 1], [1j, -1j]]) / np.sqrt(2)
hbar_over_mc = const.hbar / (const.m_e * const.c)
r0 = const.physical_constants['classical electron radius'][0]

for w in (0.1, 1.0, 5.0):
    for theta in np.radians([20, 60, 90, 125, 160]):
        c, s, d = np.cos(theta), np.sin(theta), recoil_term(w, theta)
        wp = scattered_energy(w, theta)
        assert abs(wp - w / (1 + w * (1 - c))) < 1e-11
        assert abs(d - (w - wp) * (1 - c)) < 1e-10
        J = dirac_amplitude(w, theta)
        assert np.allclose(J, spin_matrices_formula(w, theta), atol=1e-10)
        F = stokes_matrix(J)
        assert np.allclose(F, fano_formula(w, theta), atol=1e-9)
        # Another gauge must give the same observable matrix
        F_shifted = stokes_matrix(dirac_amplitude(w, theta, 0.7, -0.4))
        assert np.allclose(F, F_shifted, atol=1e-8)
        # Spin traces of the individual channels and their interference
        pair = lambda A, B: np.trace(A @ B.conj().T) / 2
        assert np.isclose(pair(J[1, 1], J[1, 1]), 1 + d/4, atol=1e-9)
        assert np.isclose(pair(J[0, 0], J[0, 0]), c*c + d/4, atol=1e-9)
        assert np.isclose(pair(J[0, 1], J[0, 1]), d/4, atol=1e-9)
        assert np.isclose(pair(J[1, 0], J[1, 0]), d/4, atol=1e-9)
        assert np.isclose(pair(J[1, 1], J[0, 0]), c * (1 + d/4), atol=1e-9)
        assert np.isclose(pair(J[1, 0], J[0, 1]), -c * d/4, atol=1e-9)
        # Polarization kept <-> normal spin kept; polarization changed <-> reversed
        for o in range(2):
            for i in range(2):
                m = spin_y.conj().T @ J[o, i] @ spin_y
                forbidden = [m[0, 1], m[1, 0]] if o == i else [m[0, 0], m[1, 1]]
                assert np.abs(forbidden).max() < 1e-10
        # Every pure input becomes mixed, by the amount of the derived identity
        out = F @ sphere
        deficit = out[0]**2 - (out[1:]**2).sum(axis=0)
        q, v2 = sphere[1], sphere[3]**2
        identity = (2*d*(s*s*(1 + q) + 2*c*c*(1 - v2)) + d*d*(s*s + c*c*(1 - v2)))
        assert np.allclose(deficit, identity, atol=1e-8)
        assert (deficit / out[0]**2).min() > 1e-7
        # Spinless target: same recoil, no mixing
        Js = scalar_amplitude(w, theta, 0.7, -0.4)
        assert np.allclose(Js[:, :, 0, 0], np.diag([c, 1]), atol=1e-9)
        out_s = stokes_matrix(Js) @ sphere
        assert np.allclose(out_s[0]**2, (out_s[1:]**2).sum(axis=0), atol=1e-8)
        # Cross-section prefactor from flux and phase space, with e^2 = 4 pi alpha
        h = 1e-5 * wp
        slope = (final_total_energy(wp + h, w, theta)
                 - final_total_energy(wp - h, w, theta)) / (2 * h)
        e_final = 1 + w - wp
        phase = wp / (4 * w * (2*np.pi)**2 * 4 * e_final * slope)
        prefactor = 4 * (4*np.pi*const.alpha)**2 * phase * hbar_over_mc**2
        assert np.isclose(prefactor, r0**2 * (wp / w)**2, rtol=1e-6)

# Without recoil the matrix itself preserves purity (small-energy amplitude)
F_low = stokes_matrix(dirac_amplitude(1e-5, np.radians(60)))
low = F_low @ sphere
assert np.abs(low[0]**2 - (low[1:]**2).sum(axis=0)).max() < 1e-8

# Worked example
mc2_keV = const.m_e * const.c**2 / const.e / 1e3
energy_keV, angle_deg = 500.0, 60.0
w, theta = energy_keV / mc2_keV, np.radians(angle_deg)
wp, d = scattered_energy(w, theta), recoil_term(w, theta)
J = dirac_amplitude(w, theta)
F = stokes_matrix(J)
scale = r0**2 / 2 * (wp / w)**2
print(f"electron rest energy = {mc2_keV:.3f} keV")
print(f"classical electron radius = {r0:.5e} m")
print(f"incident photon energy = {energy_keV:.1f} keV, angle = {angle_deg:.1f} deg")
print(f"incident energy / rest energy = {w:.5f}")
print(f"scattered photon energy = {wp * mc2_keV:.2f} keV")
print(f"ratio w'/w = {wp / w:.5f}, recoil term d = {d:.5f}")
print(f"prefactor (r0^2/2)(w'/w)^2 = {scale:.4e} m^2/sr")
print("matrix F (dimensionless), rows I Q U V:")
for row in F:
    print("  " + "  ".join(f"{x + 0.0 if abs(x) > 1e-12 else 0.0:8.5f}" for x in row))

inputs = {"perpendicular": [1, 1, 0, 0], "parallel": [1, -1, 0, 0],
          "diagonal": [1, 0, 1, 0], "circular": [1, 0, 0, 1],
          "unpolarized": [1, 0, 0, 0]}
F_scalar = stokes_matrix(scalar_amplitude(w, theta))
print("input: cross section [m^2/sr]; output Q/I, U/I, V/I; degree P")
for name, S in inputs.items():
    S_out = F @ np.array(S, dtype=float)
    x = S_out[1:] / S_out[0]
    x[np.abs(x) < 1e-12] = 0.0
    print(f"  {name}: {scale * S_out[0]:.4e}; {x[0]:.5f}, {x[1]:.5f}, {x[2]:.5f};"
          f" P = {degree(S_out):.5f}")
print("degree P for a spinless target of the same mass:")
for name in ("perpendicular", "parallel", "diagonal", "circular"):
    P_s = degree(F_scalar @ np.array(inputs[name], dtype=float))
    print(f"  {name}: {P_s:.5f}")

# Perpendicular input on an electron with definite initial normal spin
final = J[:, 1] @ spin_y[:, 0]
rho = final @ final.conj().T
S_fixed = np.einsum('apo,op->a', STOKES, rho).real
flip = abs(spin_y[:, 1].conj() @ final.T)**2
flip_probability = flip.sum() / S_fixed[0]
assert np.isclose(flip_probability, (d/4) / (1 + d/2), atol=1e-10)
assert np.isclose(degree(S_fixed), 1 / (1 + d/2), atol=1e-10)
print(f"perpendicular input, reversal probability of a spin normal to the plane = {flip_probability:.5f}")
print(f"perpendicular input, P with initial spin fixed normal to the plane = {degree(S_fixed):.5f}")

print("loss 1-P at 60 deg, perpendicular input; leading-order estimate:")
for e_keV in (5.0, 50.0, 500.0):
    x = e_keV / mc2_keV
    loss = 1 - degree(stokes_matrix(dirac_amplitude(x, theta)) @ [1, 1, 0, 0])
    estimate = 0.5 * (x * (1 - np.cos(theta)))**2
    if e_keV == 5.0:  # next order is relative size x(1-cos theta), below 1 percent
        assert abs(loss / estimate - 1) < 0.01
    print(f"  {e_keV:.0f} keV: {loss:.4e}; {estimate:.4e}")

F90 = stokes_matrix(dirac_amplitude(w, np.pi / 2))
F180 = stokes_matrix(dirac_amplitude(w, np.pi))
P90 = degree(F90 @ [1, -1, 0, 0])
P180_circ = degree(F180 @ [1, 0, 0, 1])
P180_lin = degree(F180 @ [1, 1, 0, 0])
d180 = recoil_term(w, np.pi)
assert P90 < 1e-9 and abs(P180_circ - 1) < 1e-9
assert np.isclose(P180_lin, 1 / (1 + d180/2), atol=1e-9) and P180_lin < 0.99
print(f"500 keV, 90 deg, parallel input: P = {P90:.5f}")
print(f"500 keV, 180 deg, circular input: P = {P180_circ:.5f}")
print(f"500 keV, 180 deg, linear input: P = {P180_lin:.5f}")
print("ALL CHECKS PASSED")
```

It prints:

```
electron rest energy = 510.999 keV
classical electron radius = 2.81794e-15 m
incident photon energy = 500.0 keV, angle = 60.0 deg
incident energy / rest energy = 0.97848
scattered photon energy = 335.74 keV
ratio w'/w = 0.67148, recoil term d = 0.16072
prefactor (r0^2/2)(w'/w)^2 = 1.7902e-30 m^2/sr
matrix F (dimensionless), rows I Q U V:
   1.41072   0.75000   0.00000   0.00000
   0.75000   1.25000   0.00000   0.00000
   0.00000   0.00000   1.00000   0.00000
   0.00000   0.00000   0.00000   1.08036
input: cross section [m^2/sr]; output Q/I, U/I, V/I; degree P
  perpendicular: 3.8682e-30; 0.92562, 0.00000, 0.00000; P = 0.92562
  parallel: 1.1828e-30; -0.75675, 0.00000, 0.00000; P = 0.75675
  diagonal: 2.5255e-30; 0.53164, 0.70886, 0.00000; P = 0.88607
  circular: 2.5255e-30; 0.53164, 0.00000, 0.76582; P = 0.93227
  unpolarized: 2.5255e-30; 0.53164, 0.00000, 0.00000; P = 0.53164
degree P for a spinless target of the same mass:
  perpendicular: 1.00000
  parallel: 1.00000
  diagonal: 1.00000
  circular: 1.00000
perpendicular input, reversal probability of a spin normal to the plane = 0.03719
perpendicular input, P with initial spin fixed normal to the plane = 0.92562
loss 1-P at 60 deg, perpendicular input; leading-order estimate:
  5 keV: 1.1909e-05; 1.1968e-05
  50 keV: 1.1396e-03; 1.1968e-03
  500 keV: 7.4384e-02; 1.1968e-01
500 keV, 90 deg, parallel input: P = 0.00000
500 keV, 180 deg, circular input: P = 1.00000
500 keV, 180 deg, linear input: P = 0.60695
ALL CHECKS PASSED
```
